Phase-sensitive gain of a capacitively pumped cantilever

On the statement. A linear resonator of natural frequency ω₀ and quality factor Q is driven by a force at ω₀ while its stiffness is modulated at 2ω₀ with relative depth h. Let h_th be the depth at which it sustains an oscillation without a force, and let 0 ≤ r = h/h_th < 1. The gain G is the steady amplitude at ω₀ with the pump divided by that without it:

G = √[cos²φ/(1 + r)² + sin²φ/(1 − r)²].   (1)

Here φ is the phase of the force, counted from the force phase that drives the deamplified quadrature. Equation (1) is an identity in a model with one mechanical mode and two basis functions of time. With all harmonics retained it is the limit of large Q at fixed r.

On the one mode. Take a uniform Euler–Bernoulli cantilever of length L, width w and thickness H, cut from silicon along [100]. Uniaxial stress along a cube axis gives the Young modulus

E = (C₁₁ − C₁₂)(C₁₁ + 2C₁₂)/(C₁₁ + C₁₂).

Restrict the deflection to the shape x(3ζ² − ζ³)/2, where x is the tip displacement and ζ the distance from the clamp in units of L. The bending energy is then k₀x²/2 with k₀ = EwH³/(4L³). The mode has an effective mass m and viscous damping.

On where the pump comes from. The tip is a grounded conductor midway between two fixed electrodes, both at the voltage V. Each gap is treated as a parallel-plate capacitor of area A and rest width d, without fringing fields. The force at fixed voltage is V²/2 times the derivative of the total capacitance:

F_el = (ε₀AV²/2)[1/(d − x)² − 1/(d + x)²] = (2ε₀AV²/d³) x (1 + 2x²/d² + …).

The two attractions cancel at x = 0, so the voltage changes the stiffness without pushing the centred tip. We take |x| ≪ d and keep the linear term. Choose the waveform so that

V² = V₀²(1 − μ sin 2ω₀t), with 0 ≤ μ < 1.

A sinusoidal voltage V₀ − V_p sin 2ω₀t has this form to first order in V_p/V₀, with μ = 2V_p/V₀. The total stiffness becomes k(1 + h sin 2ω₀t), where

k_e = 2ε₀AV₀²/d³,   k = k₀ − k_e,   h = μk_e/k.

We require k > 0, which keeps V₀ below the pull-in voltage √[k₀d³/(2ε₀A)]. The frequency to which force and pump are tuned is that of the biased beam, ω₀ = √(k/m).

Write the damping coefficient as mω₀/Q and the signal force as F cos(ω₀t + φ). With τ = ω₀t and primes for derivatives with respect to τ, the equation of motion is

x″ + x′/Q + (1 + h sin 2τ)x = (F/k) cos(τ + φ).   (2)

For h = 0 the steady solution is x₀ sin(τ + φ), with x₀ = QF/k. This x₀ is the amplitude to which G refers.

On the two basis functions. Damping turns cos τ into sin τ and sin τ into −cos τ, so a basis for motion at ω₀ needs both. The smallest model sets

x = a cos τ + b sin τ

and requires (2) to hold in its projections on these two functions. The constants a and b are the two quadratures. At resonance x″ + x vanishes. The pump term is expanded with

sin 2τ cos τ = (sin τ + sin 3τ)/2,
sin 2τ sin τ = (cos τ − cos 3τ)/2.

The left side of (2) is therefore

(1/Q + h/2) b cos τ − (1/Q − h/2) a sin τ + (h/2)(a sin 3τ − b cos 3τ),

and the right side is (F/k)(cos φ cos τ − sin φ sin τ). The terms in 3τ are orthogonal to the basis and drop out of the projections. What remains is a pair of uncoupled equations,

(1 + hQ/2) b = x₀ cos φ,   (1 − hQ/2) a = x₀ sin φ.

At h = 2/Q the second equation admits a nonzero a with F = 0. This identifies h_th = 2/Q and r = hQ/2, and the solution is

b = x₀ cos φ/(1 + r),   a = x₀ sin φ/(1 − r).   (3)

The amplitude is √(a² + b²). Division by x₀ gives (1), with no further approximation inside the model.

On the zero of phase. At φ = 0 the force varies as cos τ, while the deamplified displacement varies as sin τ, a quarter period later. The angle in (1) compares a force with a force. Counting it from the deamplified displacement would interchange cos²φ and sin²φ.

If the pump is h sin(2τ + β), a shift of the time origin restores (2) with φ − β/2 in place of φ. Reversing the sign of the pump therefore exchanges the amplified and deamplified quadratures.

The output has a phase of its own. Writing x = Gx₀ sin(τ + χ), we find from (3)

tan χ = [(1 + r)/(1 − r)] tan φ.

The pump thus draws the phase of the motion toward the amplified quadrature.

On the signs in 1 ± r. A changing spring does work on the mode at a rate equal to x²/2 times the time derivative of the stiffness, here khω₀x² cos 2τ. The average of x² cos 2τ over a period is (a² − b²)/4. The mean pump power and the mean damping loss are then

P_pump = khω₀(a² − b²)/4,   P_loss = kω₀(a² + b²)/(2Q),

and their ratio is r(a² − b²)/(a² + b²). For the motion cos τ the spring stiffens at the turning points and softens as the tip passes the centre, and the pump supplies the fraction r of the loss. For the motion sin τ the timing is reversed, and the pump removes an additional r times the loss.

On why r must stay below 1. Equation (1) is finite for r > 1 as well, so the restriction has to come from the transients. Take Q ≫ 1 and h ≪ 1, and let a and b vary slowly. Keep the terms 2b′ cos τ − 2a′ sin τ in x″, and drop a″, b″, a′/Q and b′/Q. With Γ = ω₀/(2Q) the projections become

db/dt = −Γ[(1 + r)b − x₀ cos φ],
da/dt = −Γ[(1 − r)a − x₀ sin φ].   (4)

For r < 1 both quadratures relax to (3). For r > 1 any departure of a from its stationary value grows exponentially. The amplified quadrature has the gain 1/(1 − r) and the relaxation rate Γ(1 − r). Their product is Γ at every pump depth, so the settling time grows in proportion to the gain.

On the shape of the gain curve. The double-angle formulas turn (1) into

G² = (1 + r² − 2r cos 2φ)/(1 − r²)².   (5)

The gain has period π in φ and runs from G_min = 1/(1 + r) to G_max = 1/(1 − r). As r approaches 1, G_max diverges while G_min tends to 1/2. The two extremes fix the pump depth without a calibration of force or displacement:

r = (G_max − G_min)/(G_max + G_min).

Setting G = 1 in (5) shows that a nonzero pump attenuates in the window |φ| < φ₁, modulo π, where

cos 2φ₁ = r(3 − r²)/2.

The half-width φ₁ shrinks from π/4 at weak pump to zero at threshold.

On the numbers. The compiled values C₁₁ = 165.64 GPa and C₁₂ = 63.94 GPa (Oses 2018) give E = 130 GPa. The device is a model with the assumed parameters L = 200 μm, w = 20 μm, H = 1 μm, m = 2 × 10⁻¹² kg, A = 400 μm², d = 2 μm and Q = 1000. The results that follow belong to this model.

The mechanical stiffness is k₀ = 0.0813 N/m and the pull-in voltage is 9.58 V. A bias V₀ = 2 V gives k_e = 0.00354 N/m, k = 0.0777 N/m and ω₀/2π = 31.4 kHz. The threshold h_th = 0.00200 requires μ = 0.0439, which corresponds to V_p = 43.9 mV in the first-order relation above.

Take r = 0.8 and F = 10⁻¹⁴ N, for which x₀ = 0.129 nm. Equations (1) and (3) give:

φ       b (nm)    a (nm)    G        χ (degrees)
0       0.0715     0         0.556    0
π/8     0.0660    0.246     1.98     75.0
π/4     0.0505    0.455     3.56     83.7
π/2     0         0.643     5     90

The attenuation window has the half-width φ₁ = 9.63 degrees. The relaxation time is 10.1 ms without the pump. With it, the time is 50.7 ms for a and 5.64 ms for b. At the largest amplitude in the table, the cubic electrostatic term that was dropped is the fraction 2a²/d² = 2.1 × 10⁻⁷ of the linear one.

On the general statement. Now retain every harmonic of (2), keeping r as an abbreviation for hQ/2. The pump couples harmonic n to n ± 2, so the force reaches the odd harmonics. Write x as the sum of cₙ exp(inτ) over odd n of both signs, with c₋ₙ = cₙ* and c₁ = (a − ib)/2. With p = h/2 = r/Q and Dₙ = 1 − n² + in/Q, the equations are

D₁c₁ − ip(c₁* − c₃) = (F/2k) exp(iφ),
Dₙcₙ − ip(cₙ₋₂ − cₙ₊₂) = 0   for n = 3, 5, 7, …

For the solution that decays at large n, elimination from the top downward gives −ipc₃ = Kc₁, with the continued fraction

K = p²/(D₃ − p²/(D₅ − p²/(D₇ − …))).

Define real numbers γ, δ, ρ and θ, with ρ > 0, by

1 + iQK = γ − iδ = ρ exp(−iθ).

Multiplying the n = 1 equation by −2iQ and separating real and imaginary parts gives

(γ + r)b + δa = x₀ cos φ,
−δb + (γ − r)a = x₀ sin φ.

The determinant is ρ² − r². Solving for a and b and adding their squares gives G² = [ρ² + r² − 2ρr cos(2φ + θ)]/(ρ² − r²)², or

G = √[cos²ψ/(ρ + r)² + sin²ψ/(ρ − r)²],   ψ = φ + θ/2.   (6)

The higher harmonics leave the form of (1) intact. They replace 1 by ρ and move the phase of least gain to −θ/2. The two-function model is the case K = 0.

At fixed r and large Q, the leading real and imaginary parts of K are those of −[r²/(8Q²)][1 + 3i/(8Q)]. To leading order, therefore,

θ = r²/(8Q),   ρ − 1 = (6r² + r⁴)/(128Q²).

Both vanish as Q → ∞, and (6) becomes (1). The determinant vanishes at r = ρ, which puts the threshold at h = (2/Q)[1 + 7/(128Q²)] to this order.

The correction of first order in 1/Q is the phase shift θ/2. By (5), the largest value of |d ln G/dφ| is 2r/(1 − r²), reached at cos 2φ = 2r/(1 + r²). To first order in 1/Q, the largest relative difference between (6) and (1) over all phases is thus r³/[8Q(1 − r²)]. For the model cantilever it is 1.8 × 10⁻⁴.

The next table compares the two at r = 0.8, for this cantilever and for a more strongly damped one with an assumed Q = 50, which needs μ = 0.70. The continued fraction is cut after D₇.

φ       Eq. (1)     Eq. (6), Q = 1000    Eq. (6), Q = 50
0       0.55556     0.55556              0.55557
π/4     3.55729     3.55743              3.55983
π/2     5.00000     5.00000              4.99967

The curve (1) is stationary at φ = 0 and π/2, so the differences in those rows are of second order in 1/Q. At π/4 the phase shift acts in first order.

On what the gain does for a force sensor. By the fluctuation–dissipation theorem, viscous damping at temperature T brings a white force noise of one-sided spectral density S_F = 4k_B T mω₀/Q. This noise enters (4) through the same two force quadratures as the signal and is multiplied by the same factors. The pump therefore leaves the ratio of signal to thermal noise within a quadrature unchanged for slow signals.

Let the pump be noiseless, and let the readout add independent white displacement noise of one-sided density S_x. Measure a with φ = π/2, at envelope frequencies well below Γ(1 − r). The displacement per unit force is then Q/[k(1 − r)], and the total noise referred to the force is

S_eq = S_F + [k(1 − r)/Q]² S_x.

At T = 300 K the model has S_F = 6.53 × 10⁻³⁰ N²/Hz. With an assumed S_x = 2 × 10⁻²¹ m²/Hz, the pump at r = 0.8 lowers S_eq from 1.86 × 10⁻²⁹ N²/Hz to 7.02 × 10⁻³⁰ N²/Hz. It divides the readout contribution by G_max², and S_eq approaches S_F from above as r approaches 1.